# k-Mesh spacing and the Wannier–Mott exciton binding energy in GaAs

## Problem

A Bethe–Salpeter calculation represents an exciton by amplitudes on a finite mesh of $\mathbf k$ points. Model the exciton by the Wannier–Mott equation with one isotropic, parabolic electron–hole pair and a constant dielectric screening $\varepsilon$.

(a) Find how the 1s binding energy on a $\Gamma$-centred mesh of cubic symmetry depends on the mesh spacing, for different treatments of the singular Coulomb term at zero momentum transfer.

(b) Find what happens when the spacing is larger than the inverse exciton radius.

(c) Estimate the $N\times N\times N$ mesh that gives the binding energy of GaAs to 5%.

For GaAs take rough typical parameters: lattice constant $a=0.565$ nm, electron mass $m_e=0.067$ and Luttinger parameters $\gamma_1=7.0$, $\gamma_2=2.1$ (masses in units of the free-electron mass), and electronic dielectric constant $\varepsilon=10.9$. The electronic constant is chosen because a Bethe–Salpeter calculation without lattice vibrations contains only that screening.

## Solution

### The equation on a mesh

Let $\mu$ be the reduced mass in free-electron masses, $a_0$ the Bohr radius and Ry the Rydberg energy. The exciton units are

$$a^*=\frac{\varepsilon}{\mu}a_0,\qquad \mathrm{Ry}^*=\frac{\mu}{\varepsilon^2}\,\mathrm{Ry}.$$

In these units the kinetic energy is $k^2$ and the attraction is $-2/r$, whose Fourier transform is $-8\pi/q^2$. With energies measured from the gap, a crystal of volume $V$ obeys

$$k^2A(\mathbf k)-\frac1V\sum_{\mathbf k'}\frac{8\pi}{|\mathbf k-\mathbf k'|^2}A(\mathbf k')=E\,A(\mathbf k).$$

For $V\to\infty$ the 1s solution has $E=-1$ and $A\propto(1+k^2)^{-2}$. The amplitude therefore falls off over a range of about $1/a^*$.

On a mesh, each point represents a volume $w=(2\pi)^3/V$ of $\mathbf k$ space. Define the spacing as $w^{1/3}$, and let

$$x=a^*w^{1/3}$$

be the spacing in units of the inverse radius. Write $\mathbf k=x\mathbf n$, where the vectors $\mathbf n$ form a lattice with unit volume per point. Since $1/V=x^3/8\pi^3$, the Coulomb element between different points is

$$-\frac{x^3}{8\pi^3}\,\frac{8\pi}{x^2|\mathbf n-\mathbf n'|^2}=-\frac{x}{\pi^2|\mathbf n-\mathbf n'|^2}.$$

The element with $\mathbf n=\mathbf n'$ diverges and must be replaced by a finite one, $-Dx/\pi^2$. Three choices are compared:

- Dropped: $D=0$.
- Sphere-averaged: $1/n^2$ is integrated over a sphere of unit volume and radius $R=(3/4\pi)^{1/3}$, so $D=4\pi R=7.796$.
- Fully corrected: $D=\xi$, a lattice constant found below.

The replacement is the same for every point, so it multiplies the identity matrix. Changing $D$ shifts all levels equally and leaves the amplitudes unchanged.

### The mesh as a periodic box

Plane waves on the mesh share the periodicity of a supercell of volume $V=(2\pi/x)^3$. The mesh problem is thus that of a particle in the periodic potential

$$v(\mathbf r)=-2\Phi(\mathbf r)-\frac{Dx}{\pi^2},\qquad \Phi(\mathbf r)=\frac1V\sum_{\mathbf k\ne0}\frac{4\pi}{k^2}e^{i\mathbf k\cdot\mathbf r}.$$

Applying $-\nabla^2$ removes the factor $1/k^2$. The missing $\mathbf k=0$ term then appears as a uniform background:

$$-\nabla^2\Phi=4\pi\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1V\Big].$$

Near the origin, $1/r$ accounts for the delta function, and $2\pi r^2/3V$ accounts for the background because its Laplacian is $4\pi/V$. What remains is a regular harmonic function of cubic symmetry: a constant $C$ plus terms of angular momentum $l\ge4$. Hence

$$\Phi=\frac1r+C+\frac{2\pi r^2}{3V}+(l\ge4).$$

The constant is the lattice sum at the origin minus the corresponding integral, which represents $1/r$:

$$C=\frac1V\sum_{\mathbf k\neq0}\frac{4\pi}{k^2}-\int\!\frac{d^3k}{8\pi^3}\frac{4\pi}{k^2}=-\frac{x}{2\pi^2}\,\xi,\qquad \xi=\int\!\frac{d^3n}{n^2}-\sum_{\mathbf n\ne0}\frac1{n^2}.$$

Both parts of $\xi$ diverge at large $n$. They are given the same damping factor $e^{-sn^2}$, and $s\to0$ is taken in the difference $F(s)$. The integral is

$$4\pi\int_0^\infty e^{-sn^2}dn=\frac{2\pi^{3/2}}{\sqrt s}.$$

Differentiation removes the denominators:

$$\frac{dF}{ds}=-\Big(\frac{\pi}{s}\Big)^{3/2}+\sum_{\mathbf n\neq0}e^{-sn^2}.$$

By Poisson summation the sum over all $\mathbf n$, including zero, is $(\pi/s)^{3/2}$ up to exponentially small terms. The sum without $\mathbf n=0$ is smaller by one, so $dF/ds=-1$. Therefore $\xi=F(0)=F(s)+s$, or

$$\xi=\frac{2\pi^{3/2}}{\sqrt s}+s-\sum_{\mathbf n\ne0}\frac{e^{-sn^2}}{n^2},$$

up to the same small terms. For the body-centred cubic (bcc) mesh needed below, $\xi=9.074$.

### The binding energy at small spacing

Substituting $\Phi$ and $V=8\pi^3/x^3$ into $v$ gives

$$v=-\frac2r+\frac{(\xi-D)x}{\pi^2}-\frac{x^3r^2}{6\pi^2}+(l\ge4).$$

The constant shifts the level directly. The quadratic term is treated to first order with the 1s average $\langle r^2\rangle=3$, and the $l\ge4$ terms average to zero in an s state. With $E_b=-E$,

$$\boxed{\frac{E_b}{\mathrm{Ry}^*}=1-\frac{(\xi-D)x}{\pi^2}+\frac{x^3}{2\pi^2}}$$

Corrections come from second order in the perturbation, starting at $x^6$, and from the overlap of the exciton with its periodic images. The overlap is exponentially small when the supercell edge scale $V^{1/3}=2\pi/x$ is many exciton radii.

The linear coefficient $(\xi-D)/\pi^2$ is 0.919 for the dropped term and 0.130 for the sphere average. It vanishes for $D=\xi$. Dropping the term forces the attraction to average to zero over the supercell, which raises the potential near the hole by an amount inversely proportional to the cell size. The sphere average repairs only the central cell. The other cells still use the value of $1/q^2$ at their midpoints, and the accumulated difference is also linear in $x$. The choice $D=\xi$ restores the correct constant, leaving the $r^2$ term of the background, which overbinds.

### The coarse limit

For $x\gg1$ the kinetic energies $x^2n^2$ far exceed the Coulomb elements, which grow only as $x$. The lowest state is then almost entirely the single point $\mathbf n=0$. For $D=0$ its energy vanishes in first order, and second order gives

$$E_b^{D=0}\to\sum_{\mathbf n\ne0}\frac{(x/\pi^2n^2)^2}{x^2n^2}=\frac1{\pi^4}\sum_{\mathbf n\ne0}\frac1{n^6}=0.0745$$

in units of $\mathrm{Ry}^*$. The spacing cancels. The third-order term has three Coulomb elements over two kinetic energies, $x^3/x^4$, so the approach to this limit goes as $1/x$. Direct diagonalization at $x=50$ gives 0.0756.

A calculation with the term dropped can therefore look stable on coarse meshes while giving about a tenth of the true binding or less. For $D>0$ the binding contains the additional term $Dx/\pi^2$, which grows with the spacing. In physical units this term is proportional to

$$\mathrm{Ry}^*a^*=\frac{\mathrm{Ry}\,a_0}{\varepsilon},$$

in which the mass has cancelled. It is the Coulomb energy of the supercell and says nothing about the exciton's internal motion.

### Numbers for GaAs

For a single isotropic band, the inverse hole mass is taken as $\gamma_1$, the average of the heavy- and light-hole values $\gamma_1\mp2\gamma_2$, and the coupling between the two bands is neglected. Then

$$\frac1\mu=\frac1{0.067}+7.0=21.9,\qquad \mu=0.0456.$$

This gives

$$\mathrm{Ry}^*=\frac{13606\times0.0456}{10.9^2}=5.22\ \text{meV},\qquad a^*=\frac{0.0529\times10.9}{0.0456}=12.65\ \text{nm}.$$

The inverse radius is 0.079 nm$^{-1}$.

GaAs has a face-centred cubic lattice with primitive-cell volume $a^3/4$, and its $N\times N\times N$ mesh is a bcc lattice. The volume per mesh point is $w=4(2\pi)^3/(a^3N^3)$, hence

$$x=\frac{2\pi\,4^{1/3}a^*}{aN}=\frac{9.974\times12.65}{0.565\,N}=\frac{223.3}{N}.$$

The table lists binding energies in meV from diagonalization of the mesh equation. The target within the model is 5.22 meV. The diagonalizations used two finite momentum cutoffs $K$ and were extrapolated as $K^{-3}$. This is the leading behaviour because the omitted energy scales as $\int_K^\infty k^2\,k^2\,k^{-8}\,dk$.

| $N$ | $x$ | Dropped | Averaged | Corrected |
|---:|---:|---:|---:|---:|
| 60 | 3.72 | 0.48 | 15.83 | 18.35 |
| 100 | 2.23 | 0.57 | 9.78 | 11.29 |
| 150 | 1.49 | 0.73 | 6.87 | 7.88 |
| 220 | 1.02 | 1.14 | 5.32 | 6.01 |
| 300 | 0.74 | 1.83 | 4.90 | 5.40 |
| 400 | 0.56 | 2.59 | 4.90 | 5.27 |
| 560 | 0.40 | 3.32 | 4.97 | 5.24 |

At $N=400$ with the term dropped, the boxed law gives $5.22\,(1-0.513+0.009)=2.59$ meV, in agreement with the table. At $N=560$ the law and the diagonalization both give about 3.325 meV. The last digit depends on the cutoff extrapolation: the value converged in the cutoff is 3.326 meV, so the table entry 3.32 is uncertain by one unit in its last place.

Each treatment has its own trap:

- **Dropped.** From $N=60$ to $N=100$ the binding changes by only 0.09 meV, small on an absolute scale though 18% of its value, yet it is about a tenth of the target. Both values are descending towards the plateau of 0.39 meV and still lie 23% and 46% above it.
- **Averaged.** The results at $N=300$ and $N=400$ agree at 4.90 meV but lie 6% below the target. The negative linear error and the positive higher-order errors nearly balance in their variation with $N$. The result at $N=220$ is within 2% of the target because those errors nearly cancel in value.
- **Corrected.** At $N=60$ the term $\xi x/\pi^2$ supplies $0.9194\times3.721\times5.22\approx17.9$ meV of the 18.35 meV. Almost all of this apparent binding belongs to the supercell.

### The mesh required

For an error of 5% of $\mathrm{Ry}^*$, the dropped treatment requires

$$0.919x-0.0507x^3=0.05,\qquad x=0.054,\qquad N\approx4100.$$

This mesh is inferred from the law and was not diagonalized. The same condition for the sphere average, with 0.130 in place of 0.919, gives $x=0.41$ and $N\approx540$. On finer meshes the error given by the law decreases steadily, so this is the beginning of the reliable range and not an accidental crossing.

For the corrected treatment the cubic term alone would give $x^3=0.05\times2\pi^2$, or $x\approx1.0$. There the neglected terms matter: at $N=220$ the table shows an excess of 15%, against 5% from the cubic term. Finding the 5% point by diagonalization instead gives

$$x=0.80,\qquad N\approx280,\qquad w^{1/3}\approx0.063\ \text{nm}^{-1}.$$

For 5% accuracy that persists on all finer meshes, the spacing must thus be at most about one eighteenth of the inverse radius when the singular term is dropped, two fifths with the sphere average, and four fifths with the full correction. The sphere average also falls within 5% for $N$ between roughly 210 and 270, but only through cancelling errors.

A stricter target separates the treatments further. At leading order, 1% accuracy requires $N\approx223.3\times0.919/0.01\approx20\,500$ with the term dropped and about 2900 with the average. The corrected result at $N=400$ is already about 1% from the target. A linear error demands $N$ inversely proportional to the tolerance, whereas a cubic error demands only its inverse cube root. The corrected error is close to cubic only on the finer meshes: the cubic term gives about nine tenths of the excess at $N=400$ but only half of it at the 5% point.

Even $N=279$ means $2.2\times10^7$ points in the full zone. Most are unnecessary for this state, because its amplitude is concentrated near $\Gamma$. Keeping the corrected spacing fixed and retaining only points within $6/a^*=0.47$ nm$^{-1}$ leaves 1807 points. The restriction lowers the binding by 1.0% of $\mathrm{Ry}^*$, which partly offsets the 5% overbinding of the mesh. The diagonal element must still be computed with the same $\xi$, since it describes the spacing and not the size of the patch.

### How far the estimate applies to real GaAs

The measured binding energy is roughly 4 meV, below the model's 5.22 meV. The largest omission sized here is lattice screening. A typical optical phonon energy, about 36 meV, is 6.9 times $\mathrm{Ry}^*$, so the lattice can largely follow the exciton's internal motion. Using a static dielectric constant of 12.9, the room-temperature value, lowers the binding to 3.73 meV, enlarges the radius to 14.97 nm and raises the corrected mesh to $N\approx330$. A low-temperature value of about 12.4 gives 4.0 meV and $N\approx320$.

The valence band is also degenerate and anisotropic. Isotropic models using only the [100] heavy-hole mass, $1/(\gamma_1-2\gamma_2)$, or only the light-hole mass, $1/(\gamma_1+2\gamma_2)$, give 6.46 and 4.38 meV, with radii of 10.2 and 15.1 nm. Since $N$ scales with the radius at fixed $x$, the corrected estimate moves between about 225 and 330. These values indicate sensitivity and are not bounds on the coupled-band result. Keeping the heavy–light coupling in the spherical model with $\gamma_3=\gamma_2$ gives 5.40 meV and a root-mean-square radius about 2.5% smaller than in the single-band model. With the anisotropic value $\gamma_3\approx2.9$ typical of GaAs, the coupled bands give about 5.5 meV and a root-mean-square radius about 4% smaller.

Conduction-band nonparabolicity is smaller. In a two-band description with gap $E_g$, a parabolic energy $T$ becomes approximately $T-T^2/E_g$. The electron's share is $T=(\mu/m_e)k^2\,\mathrm{Ry}^*$, and the 1s state has $\langle k^4\rangle=5$. For a gap of about 1.5 eV the relative increase in binding is

$$5\Big(\frac{0.0456}{0.067}\Big)^2\frac{5.22}{1500}\approx0.8\%.$$

This overstates the effect somewhat, because part of $\langle k^4\rangle$ comes from large $k$, where the expansion in $T/E_g$ fails. Averaging the full two-band dispersion over the 1s state gives about 0.7%.

On coarse meshes the parabolic bands themselves become doubtful. The pair energy at the mesh point nearest $\Gamma$ is 86 meV for $N=60$ but 775 meV for $N=20$. The coarse-limit formula should therefore not be applied quantitatively to GaAs at $N=20$. Electron–hole exchange and the momentum dependence of the screening are also absent, and their effects are not estimated here.

The comparison concerns low temperature. The thermal energy is 0.86 meV at 10 K, but 25.9 meV at 300 K, about five times the binding. Within these limits, a uniform mesh for GaAs needs roughly 200 to 350 points per direction for 5% accuracy with the corrected singular term when screening or hole mass is varied alone (about 390 for static screening together with the light-hole mass), and several thousand if that term is dropped. The numerical output gives the values behind these estimates.

## Computed results

```
xi (bcc mesh) = 9.0738; by other window = 9.0694
D (sphere average) = 7.7956
linear coefficient, dropped = 0.9194
linear coefficient, averaged = 0.1295
cubic coefficient = 0.0507
coarse plateau = 0.0745 Ry*; solver at x=50: 0.0756 Ry*
GaAs inputs (rough): a = 0.565 nm, m_e = 0.067 m0
  gamma1 = 7.0, gamma2 = 2.1, gap = 1.5 eV
  eps electronic = 10.9, eps static = 12.9
reduced mass = 0.0456 m0
Ry* = 5.22 meV, a* = 12.65 nm, 1/a* = 0.0791 1/nm
x = 223.3 / N
Binding in meV: q=0 dropped, sphere-averaged, fully corrected
  N=  60 x=3.721: 0.48, 15.83, 18.35
  N= 100 x=2.233: 0.57, 9.78, 11.29
  N= 150 x=1.488: 0.73, 6.87, 7.88
  N= 220 x=1.015: 1.14, 5.32, 6.01
  N= 300 x=0.744: 1.83, 4.90, 5.40
  N= 400 x=0.558: 2.59, 4.90, 5.27
  N= 560 x=0.399: 3.32, 4.97, 5.24
law, q=0 dropped, N=400: 2.589 meV; solver 2.593 meV
law, q=0 dropped, N=560: 3.325 meV; solver 3.325 meV
Mesh for 5% accuracy of the binding:
  dropped (from law): x = 0.054, N = 4105, N^3 = 6.92e+10, spacing 0.0043 1/nm
  sphere-averaged: x = 0.414, N = 540, N^3 = 1.57e+08, spacing 0.0327 1/nm
  fully corrected: x = 0.801, N = 279, N^3 = 2.17e+07, spacing 0.0634 1/nm
patch radius = 6/a* = 0.474 1/nm, points = 1807
patch cutoff loss = 1.00% of Ry*, pair energy at edge = 188 meV
static lattice screening: Ry* = 3.73 meV, a* = 14.97 nm, corrected N = 330
phonon energy (rough) / Ry* = 6.9
heavy hole along [100] only: Ry* = 6.46 meV, a* = 10.22 nm
light hole along [100] only: Ry* = 4.38 meV, a* = 15.07 nm
<k^4> = 5.000 / a*^4; nonparabolicity adds 0.81%
thermal energy: 0.86 meV at 10 K, 25.9 meV at 300 K
pair energy at nearest mesh point, N=20: 775 meV
pair energy at nearest mesh point, N=60: 86 meV
```
